\section*{Two-branch Lambert solution for a Schottky diode with a low-barrier patch}

\section{Definitions and conventions}

A metal contact on an n-type semiconductor contains one circular patch of radius $a$ and area $A_p=\pi a^2$ with barrier $\phi_p$. The remaining area $A_b$ has the higher barrier $\phi_b=\phi_p+\Delta$, $\Delta>0$. In the algebra the elementary charge is one, so a bias $V$ is also an energy and $\theta=k_BT$ can be compared with it. Forward bias is positive. Each region $k=p,b$ has its own series resistance $R_k$ and obeys
\begin{equation}
I_k=S_k\left[e^{(V-I_kR_k)/\theta}-1\right],\qquad
S_k=A^*T^2A_k\,e^{-\phi_k/\theta}. \label{eq:branch}
\end{equation}
The total current is $I=I_p+I_b$. The model assumes a common Richardson constant $A^*$, barriers independent of bias, no shared resistance, and a patch much wider than the depletion layer. Two dimensionless numbers, written without the branch index, are
\begin{equation}
\alpha=\frac{SR}{\theta},\qquad w=\frac{(I+S)R}{\theta}.
\end{equation}
For $V\gg\theta$ and $\alpha\ll1$, $S$ is negligible beside $I$, and $w$ is the resistive voltage drop in units of $\theta$. The local ideality is $n=[\theta\,d\ln I/dV]^{-1}$. A kink is a local maximum of $n$ along the curve; it is called strong here if $n\ge2$, which is a convention.

\section{Solving one branch}

Equation \eqref{eq:branch} gives $I+S=S\exp[(V-IR)/\theta]$. Multiply by $R/\theta$ and use $IR/\theta=w-\alpha$:
\begin{equation}
w=\alpha\,e^{V/\theta+\alpha-w}
\quad\Longrightarrow\quad
w\,e^{w}=\alpha\,e^{V/\theta+\alpha}. \label{eq:lambert}
\end{equation}
The right side is positive and $we^w$ increases for $w>0$, so there is one solution, $w=W(\alpha e^{V/\theta+\alpha})$, with $W$ the principal Lambert function. The current is
\begin{equation}
I=\frac{\theta}{R}(w-\alpha). \label{eq:strong}
\end{equation}

At low temperature $e^{V/\theta}$ can overflow while $S$ underflows. Logarithms remove both problems. With $w=e^y$, equation \eqref{eq:lambert} becomes
\begin{equation}
g(y)=e^y+y-\Lambda=0,\qquad \Lambda=V/\theta+\ln\alpha+\alpha .
\end{equation}
Here $\ln\alpha$ is formed from $\ln S$, never from $S$. Newton's step is $y\to y-g(y)/(1+e^y)$, started at $y_0=\Lambda$ for $\Lambda<1$ and at $y_0=\ln\Lambda$ for $\Lambda\ge1$.

\subsection{Convergence}

The starting values give $g(y_0)=e^\Lambda>0$ and $g(y_0)=\ln\Lambda\ge0$ respectively, so neither lies below the root $y_*$. Since $g'=1+e^y>0$ and $g''=e^y>0$, the tangent lies below the curve; its zero lies between $y_*$ and the current iterate. The iterates therefore descend to the root. Let $\delta_j=y_j-y_*\ge0$. Taylor's theorem about $y_j$ gives, for some $\eta$ between $y_*$ and $y_j$,
\begin{equation}
\delta_{j+1}=\frac{g''(\eta)}{2g'(y_j)}\delta_j^2
=\frac{e^\eta}{2(1+e^{y_j})}\delta_j^2\le\tfrac12\delta_j^2 ,
\end{equation}
because $e^\eta\le e^{y_j}$. For $\Lambda<1$ the first error is $\Lambda-y_*=e^{y_*}=w<1$. For $\Lambda\ge1$ it is $\ln(\Lambda/w)=\ln(1+\ln w/w)\le\ln w/w\le1/e$. In the worse case the successive bounds are $1$, $0.5$, $0.125$, $7.8\times10^{-3}$, $3.1\times10^{-5}$, $4.7\times10^{-10}$ and $1.1\times10^{-19}$: six steps suffice for double precision, apart from rounding. An error $\delta$ in $y$ is a relative error $\delta$ in $w$. On a grid $-60\le\Lambda\le60$, five steps gave a relative error below $10^{-12}$.

\subsection{Cancellation and sensitivity}

For small $w$ the difference in \eqref{eq:strong} loses digits near $V=0$. Equation \eqref{eq:lambert} also says $w/\alpha=\exp(V/\theta+\alpha-w)$, and $I=S(w/\alpha-1)$, hence
\begin{equation}
I=S\left[e^{V/\theta+\alpha-w}-1\right], \label{eq:weak}
\end{equation}
evaluated with a routine for $e^x-1$. Form \eqref{eq:weak} is used for $w\le1$ and \eqref{eq:strong} for $w>1$; this choice suits $\alpha\ll1$. Both branches were tested against root finding on \eqref{eq:branch} at 120, 200 and 300 K and nine biases from $-0.3$ to $0.8$ V. The largest relative difference was $1.5\times10^{-14}$. In a purely numerical case at 10 K, with the patch barrier of the example below, $R=10\ \Omega$ and $V=0.9$ V, direct evaluation of the Lambert argument is not finite. The logarithmic solver returns 25.218 mA, as does a 40-digit evaluation.

Errors in the inputs matter more. For $V\gg\theta$ and $\alpha\ll1$, $\ln I=\ln S+(V-IR)/\theta$. Differentiate at fixed $\theta$, with $d(IR)/\theta=w(d\ln I+d\ln R)$:
\begin{equation}
(1+w)\,d\ln I=d\ln S+\frac{dV}{\theta}-w\,d\ln R. \label{eq:sens}
\end{equation}
A resistive branch is insensitive to its barrier and sensitive to its resistance; an exponential branch is the reverse.

\section{Spreading resistance of the patch}

A point source $I$ on the surface of a half-space of resistivity $\rho$ sends its current through hemispheres, so the field is $\rho I/(2\pi d^2)$ and the potential $\rho I/(2\pi d)$. Take the density
\begin{equation}
j(s)=\frac{I}{2\pi a\sqrt{a^2-s^2}},\qquad
\int_0^a j\,2\pi s\,ds=I .
\end{equation}
For the potential at a point of the disc, use polar coordinates centred there. The area element cancels the $1/d$, leaving an integral along each chord through the point and then over chord directions from $0$ to $\pi$. On a chord of half-length $c$, with $\ell$ measured from its midpoint, $a^2-s^2=c^2-\ell^2$. Thus
\begin{equation}
\varphi=\frac{\rho}{2\pi}\int_0^\pi d\chi\,
\frac{I}{2\pi a}\int_{-c}^{c}\frac{d\ell}{\sqrt{c^2-\ell^2}}
=\frac{\rho}{2\pi}\,\pi\,\frac{I}{2\pi a}\,\pi=\frac{\rho I}{4a}.
\end{equation}
The potential is the same everywhere on the disc, and $R_p=\rho/(4a)$.

This distribution fits a patch limited by its resistance. When the junction limits the current, the density is uniform, $j=I/(\pi a^2)$. The chord integral is then $2cj$. The mean over the disc of the chord length in a fixed direction is $(\pi a^2)^{-1}\int_{-a}^a(2c)^2dp=16a/(3\pi)$, where $c^2=a^2-p^2$. The mean potential is $(\rho j/2)(16a/3\pi)$, which gives $R=8\rho/(3\pi^2a)=0.270\,\rho/a$, 8\% above $\rho/(4a)$. Ring-potential quadrature confirms both coefficients.

\section{The kink}

\subsection{Slope of the total current}

Setting $d\ln S=d\ln R=0$ in \eqref{eq:sens} gives $\theta\,d\ln I_k/dV=1/(1+w_k)$. The slope of the sum is the current-weighted mean
\begin{equation}
m=\theta\frac{d\ln I}{dV}=
\frac{I_p/(1+w_p)+I_b/(1+w_b)}{I_p+I_b}. \label{eq:slope}
\end{equation}
First neglect $R_b$, and take $V\gg\theta$ and $\alpha\ll1$ for the patch. From here $w$ and $\alpha$ without index belong to the patch. Then $I_p=(\theta/R_p)w$ and $e^{V/\theta}=we^w/\alpha$. With
\begin{equation}
L=\ln\frac{S_p}{S_b}=\frac{\Delta}{\theta}-\ln\frac{A_b}{A_p},
\end{equation}
the background carries
\begin{equation}
I_b=S_be^{V/\theta}=\frac{S_b}{S_p}\frac{\theta}{R_p}we^w
=\frac{\theta}{R_p}\,w\,e^{w-L}.
\end{equation}
Write $\sigma=I_b/I_p=e^{w-L}$. Equation \eqref{eq:slope} with $w_b=0$ becomes
\begin{equation}
m=\frac{1/(1+w)+\sigma}{1+\sigma}
=1-\frac{w}{(1+w)(1+\sigma)}. \label{eq:m}
\end{equation}
The last fraction is the depth of the dip in slope. Setting its logarithmic derivative to zero, with $d\sigma/dw=\sigma$,
\begin{align}
\frac1w-\frac1{1+w}&=\frac{\sigma}{1+\sigma}
\ \Rightarrow\ 1+\sigma=\sigma w(1+w)
\ \Rightarrow\ \sigma=\frac1{w^2+w-1},\\
L&=w+\ln(w^2+w-1). \label{eq:dip}
\end{align}
For $w>(\sqrt5-1)/2$ the right side of \eqref{eq:dip} rises from $-\infty$ to $\infty$, so there is one root. The depth vanishes at both ends of the curve, so this is its maximum. There $1+\sigma=(w^2+w)/(w^2+w-1)$, and
\begin{equation}
m_{\min}=1-\frac{w^2+w-1}{(1+w)^2}=\frac{w+2}{(1+w)^2},
\qquad n_{\max}=\frac{(1+w)^2}{w+2}. \label{eq:nmax}
\end{equation}

The height of the kink depends on $L$ alone. The patch resistance enters through $\alpha$ and sets the position, $V=\theta(w+\ln w-\ln\alpha)$. This was tested at 120, 200 and 300 K with $R_p$ multiplied by 0.1, 1 and 10 and $R_b=10^{-12}\ \Omega$: $n_{\max}$ from numerical differentiation agreed with \eqref{eq:nmax} within 0.1\%, and the position within $0.02\,\theta$.

For $L\to-\infty$, $w\to(\sqrt5-1)/2$ and $n_{\max}\to1$: the background hides the patch. For large $L$, $w$ is $L-2\ln L$ to leading orders and $n_{\max}$ grows like $w$. Since $n_{\max}$ increases with $w$, the strong-kink threshold follows from $(1+w)^2=2(w+2)$, or $w=\sqrt3$:
\begin{equation}
k_BT\le\frac{\Delta}{\ln(A_b/A_p)+\sqrt3+\ln(2+\sqrt3)}. \label{eq:T2}
\end{equation}

Cooling alone does not make a kink. With both resistances zero, two exponentials with the same $\theta$ add to a curve of slope one. With one branch only, the slope $1/(1+w)$ falls steadily and does not recover.

\subsection{Crossover and recovery}

For $L>0$ the branch currents are equal at $\sigma=1$, or $w=L$. Then
\begin{equation}
I_pR_p=\theta L=\Delta-\theta\ln\frac{A_b}{A_p},\qquad
V_x=\theta(L+\ln L-\ln\alpha).
\end{equation}
The resistive drop in the patch has made up for the barrier difference, less the area term.

Background resistance limits the recovery beyond this point. For $L\gg1$ hold $w\simeq L$, so that $w_b\simeq\varepsilon\sigma$ with $\varepsilon=LR_b/R_p$ and $\sigma=I_b/I_p$. Dropping the patch term in \eqref{eq:slope},
\begin{equation}
m\simeq\frac{\sigma}{(1+\sigma)(1+\varepsilon\sigma)}
=\frac1{1+\varepsilon+1/\sigma+\varepsilon\sigma}.
\end{equation}
The denominator is smallest at $\sigma=1/\sqrt\varepsilon$, so the recovered slope peaks near $(1+\sqrt\varepsilon)^{-2}$. A clear recovery needs $\varepsilon\ll1$.

\section{Worked example at 120 K}

The parameters are rough values for a PtSi/n-Si diode with a patch of a lower-barrier silicide: $\phi_b=0.85$ eV, $\phi_p=0.65$ eV, $a=30\ \mu$m, total area 0.1 cm$^2$, wafer thickness 300 $\mu$m, $A^*=112$ A\,cm$^{-2}$K$^{-2}$ and $N_D=10^{16}$ cm$^{-3}$. The electron density $N$ follows from $N^2/(N_D-N)=(N_c/2)e^{-0.045\,\mathrm{eV}/\theta}$ with $N_c=2.8\times10^{19}(T/300\,\mathrm K)^{3/2}$ cm$^{-3}$. The mobility is set to $1200(300\,\mathrm K/T)^{1.3}$ cm$^2$/Vs.

At 120 K, $\theta=10.34$ meV, $N=8.44\times10^{15}$ cm$^{-3}$, the mobility is 3949 cm$^2$/Vs and $\rho=0.187\ \Omega$\,cm. Hence
\begin{align}
R_p&=\frac{0.1873}{4(0.0030)}=15.6\ \Omega,\qquad
R_b=\frac{0.1873(0.030)}{0.09997}=0.056\ \Omega,\\
L&=\frac{0.200}{0.010341}-8.171=11.17 .
\end{align}
Equation \eqref{eq:dip} gives $w=7.128$ and $n_{\max}=(8.128)^2/9.128=7.24$. The full model, including $R_b$, has the same value at 0.629 V. Selected currents are:

\begin{center}
\begin{tabular}{cccc}
$V$ (V) & $I_p$ (A) & $I_b$ (A) & $n$\\
0.45 & $1.82\times10^{-7}$ & $2.56\times10^{-12}$ & 1.00\\
0.50 & $2.21\times10^{-5}$ & $3.22\times10^{-10}$ & 1.03\\
0.60 & $3.15\times10^{-3}$ & $5.10\times10^{-6}$ & 5.70\\
0.65 & $5.93\times10^{-3}$ & $6.40\times10^{-4}$ & 5.32\\
0.70 & $8.87\times10^{-3}$ & $5.88\times10^{-2}$ & 1.50
\end{tabular}
\end{center}

A step of 50 mV multiplies the total current by 122 from 0.45 V, by 2.1 from 0.60 V and by 10 from 0.65 V. That sequence is the kink. The branches cross at 0.676 V and 7.4 mA each; without $R_b$ the patch drop there is $0.200-0.0103(8.171)=0.116$ V.

Here $\varepsilon=0.040$, and the recovered slope is 0.691 against the estimate 0.694. Raising $R_b$ to $R_p/L$, with all else fixed, makes $\varepsilon=1$ and lowers the recovered slope to 0.286. The estimate is 0.25. The peak now lies at $\sigma=0.69$, where the dropped patch term, of order $1/[2(1+L)]=0.04$, is 0.047 and the background term is 0.239.

With temperature-dependent resistances, the full model gives $n_{\max}=1.12$, 2.17, 4.41 and 7.24 at 300, 200, 150 and 120 K. A faint maximum thus survives at 300 K. Equation \eqref{eq:T2} puts the strong-kink threshold at 207 K, and including $R_b$ moves it by 0.1 K.

\section{Model error and real contacts}

The numerical error is negligible beside the physical approximations. The patch band bending is $2.4\,\theta$ at the kink and $2.0\,\theta$ at crossover, close to flat band, where the thermionic diode law becomes doubtful. By \eqref{eq:sens}, a junction-voltage error of one $\theta$ at $w=7.1$ changes the patch current by about $1/8.1$, or 12\%.

Image-force lowering, estimated from the depletion field, falls in the patch from 18.6 meV at a total current of 1 pA to 10.4 meV at the kink. In the background it is 16.3 meV at the kink. If the stated barriers exclude it, $L$ drops by $(16.3-10.4)/10.34=0.57$ to 10.60, and \eqref{eq:nmax} gives $n_{\max}=6.8$, 6\% lower. Letting the lowering vary with bias also changes the branch slopes and gives 6.9. These figures use the full-depletion field. Near flat band the electron tail weakens that field: including it cuts the patch lowering to about 9 meV at the band bending of the unlowered model, and the fixed shift of $L$ then gives $n_{\max}=6.7$. The fixed shifts ignore that the lowered barriers move the kink down to 0.613 V, where the patch bending is about $3.5\,\theta$ and the lowering about 10.5 meV; with bias-dependent lowering and the tail included, $n_{\max}$ is again 6.9. Tunnelling also adds to the patch current. At the 1 pA bias, a semiclassical transmission integral over the image-rounded barrier, with transmission one half at the barrier top and the reflection above it taken as for a parabolic barrier, gives an increase of about 16\% for a tunnelling mass of $0.26\,m_e$ and 22\% for $0.19\,m_e$, the mass normal to a (100) surface in four of the six valleys. The figure depends on how that reflection is treated: using the complex turning points of the actual barrier gives 11\% and 16\%. The exponential factor of the thermionic-field formula is 1.09 here, but without its prefactor it does not measure the gain.

If the background resistance is treated as one lumped resistance shared by both currents, the total current at $V_x$ falls by 2\%. The potential due to the patch current is in fact concentrated around the patch, where it exceeds $\theta$ and the loss of background current saturates; allowing for this reduces the fall to about 1.3\%. The finite wafer lowers $R_p$ by about 4\%, shifting the kink by $0.045\,\theta\simeq0.5$ mV. Solving for the current density across the patch, instead of using one lumped junction and resistance, lowers $n_{\max}$ from 7.24 to 7.14. Patch heating at crossover is about 0.3 K for the room-temperature conductivity of silicon, 1.5 W/cmK; it is smaller at 120 K, where silicon conducts heat better. The anisotropic mass enters through $A^*$; halving it for both regions shifts the curve by $\theta\ln2=7$ mV and leaves $L$ unchanged.

One isolated patch of 30 $\mu$m radius represents a gross processing defect, far larger than nanometre-scale interface disorder. Small patches break the assumption of a fixed patch barrier. On the patch axis the band energy near the metal is $\phi_b-Ez-\Delta(1-z/\sqrt{z^2+a^2})$, with $E$ the background field in the algebraic units. Its initial slope is $\Delta/a-E$, so a potential maximum forms in front of the patch if $\Delta/a>E$. At the kink $\Delta/(aE)=0.0031$. If $E$ is held at this value while $a$ shrinks, the constant-field onset is at $a\simeq0.0031\times30\ \mu\mathrm m\simeq0.09\ \mu$m. This is only an order of magnitude, because the depletion layer at the kink is itself about 0.14 $\mu$m thick. Below that size the effective $\Delta$ shrinks and depends on bias. Since \eqref{eq:T2} is linear in $\Delta$, a loss of 10 meV out of 200 meV lowers the threshold by 5\%, about 10 K.

Several equal, well-separated patches are covered by the same formulas. For $M$ of them, $S_p\to MS_p$ and $R_p\to R_p/M$, so $\alpha$ is unchanged and $L$ rises by $\ln M$, if their total area stays small. The recovery becomes less clear, because $\varepsilon=LR_b/R_p$ grows with $M$: ten patches at 120 K give $\varepsilon=0.49$ and a recovered slope of 0.37. Ten patches raise the threshold to $207\times11.22/(11.22-2.30)\simeq260$ K without $R_b$, and to 262 K with it. A spread of patch barriers needs one branch for each barrier. The numerical output lists most of the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
barriers patch, background: 0.65, 0.85 eV
patch radius 30 um, wafer 300 um
areas patch, background: 2.827e-05, 0.09997 cm2
donors 1.0e+16 cm^-3, A* 112 A/cm2/K2
ln(area ratio): 8.171
Newton steps for 1e-12 accuracy: 5
worst relative error against root finding: 1.5e-14
10 K stress current, solver and reference: 2.521805e-02, 2.521805e-02 A
disc resistance*a/rho, equipotential: 0.25000
disc resistance*a/rho, uniform density: 0.27019
T(K)  R_patch(ohm) R_back(ohm)  L  n_max law  n_max full model
300  43.52  0.1567  -0.434  1.112  1.123
200  26.04  0.0938  3.434  2.169  2.171
150  18.69  0.0673  7.302  4.405  4.406
120  15.61  0.0562  11.170  7.238  7.238
T for n_max=2: law 206.86, numerical 206.86, with R_back 206.95 K
120 K: kT 10.341 meV, electrons 8.439e+15 cm^-3
120 K: mobility 3949 cm2/Vs, resistivity 0.1873 ohm cm
120 K: saturation currents patch 2.292e-26, background 3.229e-31 A
120 K table: V(V)  I_patch(A)  I_back(A)  I_total(A)  local n
0.35  1.147e-11  1.616e-16  1.147e-11  1.000
0.45  1.816e-07  2.560e-12  1.816e-07  1.000
0.50  2.212e-05  3.222e-10  2.212e-05  1.033
0.55  8.267e-04  4.055e-08  8.267e-04  2.247
0.60  3.145e-03  5.104e-06  3.150e-03  5.703
0.65  5.929e-03  6.402e-04  6.569e-03  5.324
0.70  8.866e-03  5.876e-02  6.762e-02  1.498
dip: V 0.6289 V, n 7.238, w by law 7.128
crossover without R_back: 0.6753 V, patch drop 0.1155 V
crossover with R_back: 0.6757 V, patch current 7.428 mA
recovered slope: 0.691, estimate 0.694, epsilon 0.0402
recovered slope when epsilon=1: 0.286
bias at 1 pA: 0.3248 V
patch band bending at dip, crossover: 2.44, 1.99 kT
background band bending at dip: 14.65 kT
image lowering, patch at 1 pA and dip: 18.6, 10.4 meV
image lowering, background at dip: 16.3 meV
n_max law with image-shifted L=10.60: 6.797
tunnelling: E00 1.065 meV, gain at 1 pA 1.091
pinch-off parameter at dip (needs >1): 3.08e-03
recombination current at 1 pA bias (1 us): 3.2e-18 A
degeneracy, electrons/band density: 1.19e-03
formal drift/emission velocity at dip: 24.6
shared resistance, total current change: -2.06 %
finite wafer, patch resistance change: -4.41 %
patch self-heating at crossover (1.5 W/cmK): 0.279 K
voltage shift if A* is halved: 7.17 mV
\end{verbatim}
